\section*{Toyozawa line shapes of an exciton band}

\subsection*{1. Premises and conventions}

\begin{enumerate}
\item Periodic lattice, $N$ equivalent sites, $N\to\infty$. State $|n\rangle$: one exciton on site $n$. Transfer between sites is real, symmetric and translation invariant. The rigid-lattice Hamiltonian $H_0$ has plane-wave eigenstates $|k\rangle$ with energies $E_k$.
\item Energies are measured from the midpoint of the band, so $-B\le E_k\le B$. $B$ is the half bandwidth. The density of states per site, normalised to one, is
\begin{equation}
\rho(E)=\frac1N\sum_k\delta(E-E_k),\qquad \int_{-B}^{B}\rho(E)\,dE=1 .
\end{equation}
\item Each site carries one independent harmonic coordinate $q_n$ with stiffness $\kappa$. An exciton on site $n$ adds the energy $-c\,q_n$.
\item The lattice is classical, in equilibrium at temperature $T$ before absorption, and frozen during the optical process.
\item All sites have the same transition dipole, and the wavelength of light is long compared with the lattice spacing. Light then creates the state
\begin{equation}
|0\rangle=\frac{1}{\sqrt N}\sum_n|n\rangle ,\qquad H_0|0\rangle=\varepsilon_0|0\rangle .
\end{equation}
\item $B$, $\rho$, $\varepsilon_0$, $c$ and $\kappa$ do not depend on $T$.
\end{enumerate}

``Line shape'' means the normalised spectral function of the bright state, averaged over lattice configurations:
\begin{equation}
I(E)=\big\langle\langle 0|\delta(E-H)|0\rangle\big\rangle_{\rm av},\qquad H=H_0+U,\quad U=\sum_n u_n|n\rangle\langle n|,\quad u_n=-c\,q_n .
\label{eq:line}
\end{equation}
``Width'' means full width at half maximum.

\subsection*{2. Variance of the site energies}

With an exciton held on one site, the lattice energy is $\tfrac12\kappa q^2-cq$. Its minimum lies at $q=c/\kappa$ and has the value $-c^2/2\kappa$. The lattice relaxation energy is therefore
\begin{equation}
E_{LR}=\frac{c^2}{2\kappa}.
\end{equation}
Before absorption there is no exciton, so $q_n$ has the Boltzmann weight $\exp(-\kappa q^2/2k_BT)$. This is a Gaussian with $\langle q\rangle=0$ and $\langle q^2\rangle=k_BT/\kappa$. Hence the $u_n$ are independent Gaussian variables with
\begin{equation}
\langle u_n\rangle=0,\qquad \langle u_nu_m\rangle=D^2\delta_{nm},\qquad D^2=\frac{c^2k_BT}{\kappa}=2E_{LR}k_BT .
\label{eq:D}
\end{equation}

\subsection*{3. Two moments that hold for every $D/B$}

From \eqref{eq:line}, the moments of $I$ are averages of $\langle0|H^p|0\rangle$. Since $H_0|0\rangle=\varepsilon_0|0\rangle$ and $\langle u_n\rangle=0$,
\begin{equation}
\int E\,I\,dE=\varepsilon_0,\qquad
\int E^2I\,dE=\varepsilon_0^2+\frac1N\sum_n\langle u_n^2\rangle=\varepsilon_0^2+D^2 .
\label{eq:moments}
\end{equation}
The variance of the line is $D^2$, whatever the transfer. Motion can thus change the width at half maximum, but not the variance. If it narrows the core, the missing variance sits in the wings.

\subsection*{4. Weak disorder, $D\ll B$: self-energy}

Let $z=E+i\eta$ with $\eta\to0^+$ taken after $N\to\infty$, and
\begin{equation}
G(z)=\frac{1}{z-H},\qquad G_0(z)=\frac1{z-H_0},\qquad I(E)=-\frac1\pi\,{\rm Im}\,\langle0|\langle G\rangle_{\rm av}|0\rangle .
\end{equation}
Expand in $U$:
\begin{equation}
G=G_0+G_0UG_0+G_0UG_0UG_0+\dots
\end{equation}
Averages of odd order vanish. In second order, by \eqref{eq:D},
\begin{equation}
\langle n|\langle UG_0U\rangle_{\rm av}|m\rangle=\langle u_nu_m\rangle\langle n|G_0|m\rangle=D^2\delta_{nm}\,g(z),
\end{equation}
\begin{equation}
g(z)=\langle n|G_0|n\rangle=\frac1N\sum_k\frac1{z-E_k}=\int_{-B}^{B}\frac{\rho(E')}{z-E'}\,dE' .
\end{equation}
The averaged resolvent is translation invariant, hence diagonal in $k$. Define the self-energy $\Sigma$ of the bright state by
\begin{equation}
\langle0|\langle G\rangle_{\rm av}|0\rangle=\frac1{z-\varepsilon_0-\Sigma(z)} .
\label{eq:dyson}
\end{equation}
Expanding \eqref{eq:dyson} in $\Sigma$ and comparing the terms of order $D^2$ gives $\Sigma=D^2g+\dots$

\textbf{Next order.} Four factors $u$ pair in three ways. Adjacent pairs reproduce the repetition already contained in \eqref{eq:dyson}. The nested and crossed pairings give
\begin{equation}
\Sigma^{(4)}=D^4\Big[-g\,\frac{dg}{dz}+\sum_m\langle n|G_0|m\rangle^3\Big],
\label{eq:fourth}
\end{equation}
where $\sum_m\langle n|G_0|m\rangle\langle m|G_0|n\rangle=\langle n|G_0^2|n\rangle=-dg/dz$ was used.

\textbf{Scaling.} Keep the shape of the band fixed and write $E_k=B\,e_k$. Each $G_0$ then carries a factor $1/B$, so $g\propto1/B$ and $\Sigma^{(4)}\propto D^4/B^3$.

\textbf{Premise for this regime.} The bright state lies inside the band, $\rho(\varepsilon_0)>0$. Near $\varepsilon_0$ the expansion of $\Sigma$ in powers of $D^2/B^2$ is asymptotic, with scaled coefficients that are bounded together with their first two derivatives. Then
\begin{equation}
\Sigma(E)=D^2g(E)+O(D^4/B^3).
\label{eq:sigma}
\end{equation}

Write $\Sigma=\Delta-i\Gamma$ and use $1/(x+i0)=P(1/x)-i\pi\delta(x)$, where $P$ marks the principal value. To leading order,
\begin{equation}
\Delta(E)=D^2\,P\!\!\int\frac{\rho(E')}{E-E'}\,dE',\qquad
\Gamma(E)=\pi D^2\rho(E).
\label{eq:gamma}
\end{equation}
The line is
\begin{equation}
I(E)=\frac1\pi\,\frac{\Gamma(E)}{[E-\varepsilon_0-\Delta(E)]^2+\Gamma(E)^2}.
\label{eq:toy}
\end{equation}

\subsection*{5. Width and asymmetry of the Lorentzian}

Let $E_r$ solve $E_r=\varepsilon_0+\Delta(E_r)$. Set $x=E-E_r$, $\Gamma_r=\Gamma(E_r)$, and let $\Gamma'$, $\Delta'$ be the slopes at $E_r$. Both slopes are dimensionless and of order $D^2/B^2$. In the core $x$ is of order $\Gamma_r\sim D^2/B$. The curvature of $\Sigma$ contributes terms of order $(D^2/B^3)x^2$, which is $D^4/B^4$ relative to $\Gamma_r$. Keep the slopes. With $y=x/\Gamma_r$,
\begin{equation}
\pi\Gamma_rI=\frac{1+\Gamma'y}{(1-\Delta')^2y^2+(1+\Gamma'y)^2}.
\end{equation}
To first order in the slopes,
\begin{equation}
\pi\Gamma_rI=\frac1{1+y^2}\left[1+\Gamma'\,\frac{y(y^2-1)}{y^2+1}+\Delta'\,\frac{2y^2}{y^2+1}\right].
\label{eq:asym}
\end{equation}

\textbf{Maximum.} Near $y=0$ the right side is $1-\Gamma'y-y^2$, up to terms that move the maximum in higher order. The maximum lies at $y=-\Gamma'/2$, that is, at
\begin{equation}
E_{\max}=E_r-\tfrac12\Gamma'\Gamma_r .
\end{equation}
Its height differs from one in second order of the slopes.

\textbf{Half maximum.} At $y=\pm1$ the $\Gamma'$ term vanishes and the function equals $\tfrac12+\tfrac12\Delta'$. The derivative of $1/(1+y^2)$ there is $\mp\tfrac12$. The half-maximum points are therefore $y=\pm(1+\Delta')$, and the width is
\begin{equation}
W_L=2\Gamma_r(1+\Delta').
\label{eq:corrected}
\end{equation}
Since $E_r-\varepsilon_0=O(D^2/B)$, replacing $\Gamma_r$ by $\pi D^2\rho(\varepsilon_0)$ changes $W_L$ by a relative amount $O(D^2/B^2)$. The term dropped in \eqref{eq:sigma} has the same relative order. Result:
\begin{equation}
\boxed{\,W_L=2\pi D^2\rho(\varepsilon_0)\,[1+O(D^2/B^2)]\simeq4\pi E_{LR}k_BT\,\rho(\varepsilon_0)\,}
\label{eq:WL}
\end{equation}
The width is linear in $T$.

\textbf{Asymmetry.} For $\Gamma'>0$, which to leading order means $d\rho/dE>0$, the maximum moves down from the midpoint of the half-maximum points. For $|y|>1$ the high-energy wing is raised and the low-energy wing lowered. For $\Gamma'<0$ both statements reverse.

\subsection*{6. Why this is motional narrowing}

The amplitude for an exciton of the rigid lattice to be on its starting site after time $\tau$ is
\begin{equation}
C(\tau)=\langle n|e^{-iH_0\tau/\hbar}|n\rangle=\int\rho(E')\,e^{-iE'\tau/\hbar}dE' .
\end{equation}
Inserting $1/(z-E')=-(i/\hbar)\int_0^\infty e^{i(z-E')\tau/\hbar}d\tau$ into $g$ gives
\begin{equation}
g(z)=-\frac i\hbar\int_0^\infty e^{iz\tau/\hbar}\,C(\tau)\,d\tau .
\end{equation}
Define a correlation time, with the convergence factor $e^{-\eta\tau/\hbar}$ understood:
\begin{equation}
\tau_c={\rm Re}\int_0^\infty e^{i\varepsilon_0\tau/\hbar}\,C(\tau)\,d\tau=-\hbar\,{\rm Im}\,g(\varepsilon_0)=\pi\hbar\,\rho(\varepsilon_0).
\label{eq:tauc}
\end{equation}
Then, to leading order,
\begin{equation}
\Gamma(\varepsilon_0)=\frac{D^2\tau_c}{\hbar}=D\,\frac{D\tau_c}{\hbar}.
\end{equation}
Because $\rho\propto1/B$ at fixed band shape, $D\tau_c/\hbar$ is of order $D/B$. The half width is the site-energy spread $D$ multiplied by this small factor. Faster transfer shortens $\tau_c$ and narrows the line.

\subsection*{7. Strong disorder, $D\gg B$: Gaussian}

The Fourier transform of the line is
\begin{equation}
\varphi(s)=\int I(E)\,e^{-iEs}dE=\big\langle\langle0|e^{-iHs}|0\rangle\big\rangle_{\rm av}.
\end{equation}
Differentiating $e^{iHs}e^{-iUs}$ with respect to $s$ and integrating back gives
\begin{equation}
e^{-iHs}-e^{-iUs}=-i\int_0^s e^{-iH(s-s')}H_0\,e^{-iUs'}ds' .
\end{equation}
The exponentials are unitary and the norm of $H_0$ is at most $B$. The norm of the right side is therefore at most $B|s|$.

Without transfer the average is elementary:
\begin{equation}
\big\langle\langle0|e^{-iUs}|0\rangle\big\rangle_{\rm av}=\frac1N\sum_n\langle e^{-iu_ns}\rangle=e^{-D^2s^2/2}.
\end{equation}
Measure energy in units of $D$, so that $s=\theta/D$ with a pure number $\theta$:
\begin{equation}
\left|\varphi(\theta/D)-e^{-\theta^2/2}\right|\le\frac BD\,|\theta| .
\label{eq:bound}
\end{equation}
For each fixed $\theta$ the right side tends to zero as $B/D\to0$. $I(E)$ is a probability distribution and $\varphi$ its characteristic function. L\'evy's continuity theorem then applies: the share of absorption between $aD$ and $bD$ tends to that of a normal distribution, for fixed $a$ and $b$. The limiting line is
\begin{equation}
I_G(E)=\frac1{D\sqrt{2\pi}}\exp\!\left[-\frac{(E-\varepsilon_0)^2}{2D^2}\right].
\end{equation}
The centre is set at $\varepsilon_0$ in accord with \eqref{eq:moments}. Since $|\varepsilon_0|\le B$, this shift vanishes in units of $D$ in the same limit.

The exponential falls to one half at $E-\varepsilon_0=\pm D\sqrt{2\ln2}$, so the width of the limiting line is
\begin{equation}
\boxed{\,W_G=2\sqrt{2\ln2}\;D=4\sqrt{\ln2\;E_{LR}k_BT}\,}
\label{eq:WG}
\end{equation}
It is proportional to $\sqrt T$ and does not contain $\rho$.

\textbf{Comparison at equal $D$.} From \eqref{eq:WL} and \eqref{eq:WG},
\begin{equation}
\frac{W_L}{W_G}=\frac{\pi D\,\rho(\varepsilon_0)}{\sqrt{2\ln2}},
\end{equation}
with each width taken in its own regime of $B$. The ratio is of order $D/B$, with $B$ the half bandwidth of the Lorentzian case.

\subsection*{8. A band with closed formulas}

Take the model density of states
\begin{equation}
\rho(E)=\frac{2}{\pi B^2}\sqrt{B^2-E^2},\qquad |E|\le B .
\label{eq:semi}
\end{equation}
For real $z>B$, write $B^2-E'^2=(B^2-z^2)+(z-E')(z+E')$ in the integrand of $g$:
\begin{equation}
g(z)=\frac2{\pi B^2}\left[(B^2-z^2)\int_{-B}^{B}\frac{dE'}{(z-E')\sqrt{B^2-E'^2}}+\int_{-B}^{B}\frac{z+E'}{\sqrt{B^2-E'^2}}\,dE'\right].
\end{equation}
The substitution $E'=B\cos\vartheta$ turns the first integral into $\int_0^\pi d\vartheta/(z-B\cos\vartheta)=\pi/\sqrt{z^2-B^2}$. The second is $\pi z$, because its odd part cancels. Hence
\begin{equation}
g(z)=\frac2{B^2}\left(z-\sqrt{z^2-B^2}\right).
\end{equation}
Continue to $z=E+i0$ inside the band, on the branch where the root behaves as $z$ at large $|z|$. There the root is $i\sqrt{B^2-E^2}$, so
\begin{equation}
\Delta(E)=\frac{2D^2}{B^2}E,\qquad \Gamma(E)=\frac{2D^2}{B^2}\sqrt{B^2-E^2}.
\label{eq:semiSE}
\end{equation}
The imaginary part agrees with \eqref{eq:gamma}. The resonance lies at
\begin{equation}
E_r=\frac{\varepsilon_0}{1-2D^2/B^2}.
\end{equation}
At $E=\pm B$ the slope of $\rho$ diverges, so the premise of Section 4 excludes a bright state at the band edge of this model.

\subsection*{9. Numerical illustration: model of an exciton in PbI$_2$}

The exciton is represented by the band \eqref{eq:semi}. All its parameters are assumed: half bandwidth $B=$ 150 meV, bright state 75 meV below the band midpoint, and relaxation energy $E_{LR}=$ 10 meV. The results belong to this model.

\textbf{Narrowed line at 100 K.}
\begin{itemize}
\item Site-energy spread from \eqref{eq:D}: $D=$ 13.1 meV, so $D/B=$ 0.0875.
\item Density of states at the bright level: 3.68 per eV and site.
\item Correlation time from \eqref{eq:tauc}: $\tau_c=$ 7.60 fs, so $D\tau_c/\hbar=$ 0.152.
\item Width from \eqref{eq:WL}: $W_L=$ 3.98 meV.
\item Width from the half-maximum points of \eqref{eq:toy} with \eqref{eq:semiSE}, found numerically: 4.02 meV.
\item Standard deviation of the same line by integration: 13.1 meV. It equals $D$, as \eqref{eq:moments} requires, although the core is narrower.
\item Asymmetry: at 30 meV above $E_r$ the line is 1.34 times as strong as at the same distance below.
\end{itemize}

\textbf{Gaussian line.} Keep $E_{LR}$ and replace the half bandwidth by an assumed 1 meV. At 100 K this gives $B/D=$ 0.0762, and \eqref{eq:WG} applies.

\begin{center}
\begin{tabular}{cccc}
$T$ (K) & $D$ (meV) & $W_L$ (meV), wide band & $W_G$ (meV), narrow band\\ \hline
100 & 13.1 & 3.98 & 30.9\\
200 & 18.6 & 7.96 & 43.7
\end{tabular}
\end{center}

Doubling $T$ doubles the Lorentzian width and multiplies the Gaussian width by $\sqrt2$.